# Slow-mode reduction of electromigration stress with exact steady state: test program

```python
# Result under test: the finite-volume stress model of an interconnect tree,
#     C ds/dt = -K s + b      (s: nodal stress, tension positive),
# reduced to its zero mode, its m slowest decaying modes and the static
# response R of all discarded modes, conserves atoms, has the exact steady
# stress, and after a current step from uniform stress has an rms error of at
# most exp(-lambda_(m+1) t)*rms(R).
# C: nodal volumes, K: diffusive stiffness, b: electron-wind load,
# lambda: decay rates, phi: modes normalised in C.
# Working units: micrometre, hour, MPa.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.linalg import eigh, expm
from scipy.optimize import brentq

# Rough assumed values for a copper line in an accelerated test. The resistivity
# is below that of bulk copper at 573 K (about 3.5e-8 ohm m), and narrow lines
# are higher still, so the peak stress comes out too low and the time to 200 MPa
# too long.
temperature = 573.0        # K
use_temperature = 378.0    # K
activation = 0.90          # eV
prefactor = 1.0e-8         # m^2/s, effective
modulus = 15.0e9           # Pa, confined line
atom_volume = 1.18e-29     # m^3
charge_number = 1.0        # magnitude of effective charge
resistivity = 3.0e-8       # ohm m
height = 0.2               # um
initial_stress = 100.0     # MPa, uniform thermal tension
nucleation_stress = 400.0  # MPa
watch_stress = 200.0       # MPa
kept = 2                   # decaying modes kept in the main example

thermal = sc.k * temperature
diffusivity = prefactor * np.exp(-activation * sc.e / thermal)
kappa = diffusivity * modulus * atom_volume / thermal * 1e12 * 3600
wind = sc.e * charge_number * resistivity * 1e10 / atom_volume * 1e-12

# Terminals: 0 a, 1 b, 2 J1, 3 J2, 4 c, 5 d
names = ["a", "b", "J1", "J2", "c", "d"]
middle_current = (0.1 * 1.0 + 0.1 * 0.6) / 0.2
# start, end, length (um), width (um), current density (MA/cm^2)
branches = [(0, 2, 20.0, 0.1, 1.0), (1, 2, 12.0, 0.1, 0.6),
            (2, 3, 30.0, 0.2, middle_current),
            (3, 4, 24.0, 0.1, 1.2), (3, 5, 16.0, 0.1, 0.4)]
assert abs(0.2 * middle_current - 0.1 * 1.2 - 0.1 * 0.4) < 1e-12


def build(step):
    """Return volumes, stiffness, load, incidence, edge weights, edge drops."""
    count, edges = 6, []
    for first, last, length, width, current in branches:
        cells = int(round(length / step))
        chain = [first] + list(range(count, count + cells - 1)) + [last]
        count += cells - 1
        for left, right in zip(chain[:-1], chain[1:]):
            edges.append((left, right, width * height, current))
    incidence = np.zeros((len(edges), count))
    volume = np.zeros(count)
    weight, drop = np.zeros(len(edges)), np.zeros(len(edges))
    for i, (left, right, area, current) in enumerate(edges):
        incidence[i, left], incidence[i, right] = -1.0, 1.0
        volume[left] += area * step / 2
        volume[right] += area * step / 2
        weight[i] = kappa * area / step
        drop[i] = wind * current * step
    stiffness = incidence.T @ (weight[:, None] * incidence)
    load = incidence.T @ (weight * drop)
    return volume, stiffness, load, incidence, weight, drop


def full_model(t, mesh, start):
    """Stress after a current step, by matrix exponential (no modes)."""
    vol, stiff, force = mesh[:3]
    n = len(vol)
    generator = np.zeros((n + 1, n + 1))
    generator[:n, :n] = -stiff / vol[:, None]
    generator[:n, n] = force / vol
    return (expm(generator * t) @ np.append(start, 1.0))[:n]


def zero_mean_solve(stiff, vol, force):
    """Solve stiff x = force with vanishing volume-weighted mean."""
    x = np.zeros(len(vol))
    x[1:] = np.linalg.solve(stiff[1:, 1:], force[1:])
    return x - vol @ x / vol.sum()


dx = 1.0
mesh = build(dx)
C, K, b, E, W, V = mesh
size = len(C)
start = np.full(size, initial_stress)
lam, phi = eigh(K, np.diag(C))
assert abs(lam[0]) < 1e-9 * lam[-1] and lam[1] > 1e-5 * lam[-1]
assert np.ptp(phi[:, 0]) < 1e-7 * abs(phi[0, 0])
phi[:, 0] = 1 / np.sqrt(C.sum())
lam[0] = 0.0
beta = phi.T @ b
steady_shape = zero_mean_solve(K, C, b)


def rms(x):
    return np.sqrt(C @ x**2 / C.sum())


def truncated(t, m):
    """Zero mode and m decaying modes, no correction."""
    q = (phi[:, :m + 1].T @ (C * start)) * np.exp(-lam[:m + 1] * t)
    q[1:] += beta[1:m + 1] * -np.expm1(-lam[1:m + 1] * t) / lam[1:m + 1]
    return phi[:, :m + 1] @ q


def residual(m):
    return steady_shape - phi[:, 1:m + 1] @ (beta[1:m + 1] / lam[1:m + 1])


def residual_rate(m):
    r = residual(m)
    return (r @ K @ r) / (r @ (C * r))


def static(t, m):
    return truncated(t, m) + residual(m)


def relaxed(t, m):
    return truncated(t, m) - residual(m) * np.expm1(-residual_rate(m) * t)


# Continuum wavenumbers from flux balance at the two junctions
def junction_determinant(k):
    la, lb, lm, lc, ld = [br[2] for br in branches]
    wa, wb, wm, wc, wd = [br[3] for br in branches]
    one = wa * np.tan(k * la) + wb * np.tan(k * lb) - wm / np.tan(k * lm)
    two = wc * np.tan(k * lc) + wd * np.tan(k * ld) - wm / np.tan(k * lm)
    clear = np.sin(k * lm)
    for length in (la, lb, lc, ld):
        clear = clear * np.cos(k * length)
    return (one * two - (wm / np.sin(k * lm))**2) * clear


grid = np.linspace(0.0051, 0.3003, 6007)
values = junction_determinant(grid)
roots = np.array([brentq(junction_determinant, grid[i], grid[i + 1],
                         xtol=1e-14)
                  for i in range(len(grid) - 1) if values[i] * values[i + 1] < 0])
assert len(roots) >= 6
for step in (2.0, 1.0):
    other = build(step)
    rates = eigh(other[1], np.diag(other[0]), eigvals_only=True)[1:7]
    formula = 4 * kappa / step**2 * np.sin(roots[:6] * step / 2)**2
    assert np.allclose(rates, formula, rtol=1e-7)

# Steady terminal stress from branch sums in the continuum
rise = [wind * br[4] * br[2] for br in branches]
terminal = np.zeros(6)
terminal[2] = rise[0]
terminal[1] = terminal[2] - rise[1]
terminal[3] = terminal[2] + rise[2]
terminal[4] = terminal[3] + rise[3]
terminal[5] = terminal[3] + rise[4]
share = np.array([br[2] * br[3] for br in branches])
middle = np.array([(terminal[br[0]] + terminal[br[1]]) / 2 for br in branches])
terminal += initial_stress - share @ middle / share.sum()
late = 5000.0
full_late = full_model(late, mesh, start)
assert np.allclose(full_late[:6], terminal, atol=1e-5)
for m in (1, 2, 4, 8):
    assert np.allclose(static(late, m)[:6], terminal, atol=1e-6)
    assert np.allclose(relaxed(late, m)[:6], terminal, atol=1e-6)
assert np.max(np.abs(truncated(late, kept)[:6] - terminal)) > 0.1

# Atom conservation from an uneven start: only the weighted mean survives
uneven = np.random.default_rng(3).uniform(-200, 300, size)
ended = full_model(late, mesh, uneven)
assert np.allclose(ended, C @ uneven / C.sum() + steady_shape, atol=1e-5)
for t in (1.0, 30.0):
    for state in (full_model(t, mesh, start), static(t, kept), relaxed(t, kept)):
        assert abs(C @ state / C.sum() - initial_stress) < 1e-6

# Error bound for both corrected models; slack covers round-off only
for t in (0.1, 1.0, 10.0, 50.0):
    reference = full_model(t, mesh, start)
    for m in (1, 2, 4, 8):
        bound = np.exp(-lam[m + 1] * t) * rms(residual(m)) + 1e-6
        assert rms(reference - static(t, m)) <= bound
        assert rms(reference - relaxed(t, m)) <= bound
        assert residual_rate(m) >= lam[m + 1]

# The static correction helps after ln2/lambda_(m+1) and harms at the start
for m in (1, 2, 4, 8):
    t = np.log(2) / lam[m + 1]
    reference = full_model(t, mesh, start)
    assert rms(reference - static(t, m)) < rms(reference - truncated(t, m))
    t = 0.1 * np.log(2) / lam[-1]
    reference = full_model(t, mesh, start)
    assert rms(reference - static(t, m)) > rms(reference - truncated(t, m))

# Explicit projection on kept modes plus R gives the relaxing residual state
basis = np.column_stack([phi[:, :kept + 1], residual(kept)])
small_C = basis.T @ (C[:, None] * basis)
small = np.zeros((kept + 3, kept + 3))
small[:-1, :-1] = -np.linalg.solve(small_C, basis.T @ K @ basis)
small[:-1, -1] = np.linalg.solve(small_C, basis.T @ b)
small_start = np.linalg.solve(small_C, basis.T @ (C * start))
projected = basis @ (expm(small * 10.0) @ np.append(small_start, 1.0))[:-1]
assert np.allclose(projected, relaxed(10.0, kept), atol=1e-6)

# Current ramp from zero: lag error of the static correction
ramp_time = 200.0
ramp = np.zeros((size + 2, size + 2))
ramp[:size, :size] = -K / C[:, None]
ramp[:size, size] = b / C
ramp[size, size + 1] = 1 / ramp_time
ramp_full = (expm(ramp * ramp_time) @ np.append(np.zeros(size + 1), 1.0))[:size]
lk = lam[1:kept + 1]
ramp_q = beta[1:kept + 1] / ramp_time * (
    ramp_time / lk + np.expm1(-lk * ramp_time) / lk**2)
ramp_error = ramp_full - phi[:, 1:kept + 1] @ ramp_q - residual(kept)
lag = -zero_mean_solve(K, C, C * residual(kept)) / ramp_time
assert rms(ramp_error - lag) < 1e-3 * rms(lag)

# Time for the most tensile end to reach the watch level
end = int(np.argmax(terminal))


def reach(model):
    return brentq(lambda t: model(t)[end] - watch_stress, 1.0, 1000.0, xtol=1e-6)


time_full = reach(lambda t: full_model(t, mesh, start))
time_truncated = reach(lambda t: truncated(t, kept))
time_static = reach(lambda t: static(t, kept))
time_relaxed = reach(lambda t: relaxed(t, kept))
assert abs(time_static - time_full) < abs(time_truncated - time_full)

# Neglected: diffusivity raised by tension as exp(Omega s/kT)
exponent = atom_volume * 1e6 / thermal


def nonlinear(t, s):
    mid = 0.5 * np.abs(E) @ s
    return -E.T @ (W * np.exp(exponent * mid) * (E @ s - V)) / C


def crossing(t, s):
    return s[end] - watch_stress


run = solve_ivp(nonlinear, (0, late), start, method="BDF", rtol=1e-7,
                atol=1e-6, events=crossing)
assert run.success and len(run.t_events[0]) == 1
time_nonlinear = run.t_events[0][0]
assert np.allclose(run.y[:6, -1], terminal, atol=0.01)
assert time_nonlinear < time_full

# Other neglected effects
dielectric_thickness, dielectric_conductivity = 0.5e-6, 0.3   # m, W/(m K)
peak_current = max(br[4] for br in branches) * 1e10
heating = (peak_current**2 * resistivity * height * 1e-6
           * dielectric_thickness / dielectric_conductivity)
heating_effect = activation * sc.e / thermal * heating / temperature
vacancy_energy = 1.3                                           # eV
vacancy_storage = (np.exp(-vacancy_energy * sc.e / thermal)
                   * np.exp(exponent * terminal[end])
                   * modulus * atom_volume / thermal)
slowdown = (np.exp(activation * sc.e / sc.k
                   * (1 / use_temperature - 1 / temperature))
            * use_temperature / temperature)
expansion_mismatch = 14e-6                                     # 1/K
extra_tension = (3 * expansion_mismatch * (temperature - use_temperature)
                 * modulus * 1e-6)
fine = build(0.5)
fine_end = full_model(10.0, fine, np.full(len(fine[0]), initial_stress))[end]
coarse_end = full_model(10.0, mesh, start)[end]

print(f"T {temperature:.0f} K, use T {use_temperature:.0f} K, Ea {activation:.2f} eV")
print(f"D0 {prefactor:.1e} m2/s, B {modulus/1e9:.0f} GPa, Omega {atom_volume:.2e} m3")
print(f"|Z| {charge_number:.0f}, resistivity {resistivity:.1e} ohm m, height {height} um")
print(f"initial {initial_stress:.0f}, nucleation {nucleation_stress:.0f}, "
      f"watch {watch_stress:.0f} MPa")
for first, last, length, width, current in branches:
    print(f"branch {names[first]}->{names[last]}: L {length:.0f} um, "
          f"w {width:.1f} um, j {current:.2f} MA/cm2")
print(f"D {diffusivity:.3e} m2/s, kappa {kappa:.3f} um2/h")
print(f"wind gradient at 1 MA/cm2: {wind:.3f} MPa/um")
print(f"cell {dx:.1f} um, nodes {size}, kept decaying modes {kept}")
print("steady stress (MPa): " + ", ".join(
    f"{name} {value:.2f}" for name, value in zip(names, terminal)))
for k in range(1, 5):
    print(f"mode {k}: k {roots[k-1]:.5f} 1/um, rate {lam[k]:.5f} 1/h, "
          f"time {1/lam[k]:.2f} h")
print(f"R at end {names[end]}: {residual(kept)[end]:.3f} MPa, "
      f"rms R {rms(residual(kept)):.3f} MPa")
print(f"residual-state rate {residual_rate(kept):.4f} 1/h")
print(f"static correction surely helps after {np.log(2)/lam[kept+1]:.2f} h")
print(f"stress at {names[end]} (MPa): full, truncated, static, residual state")
for t in (0.0, 1.0, 3.0, 10.0, 30.0, 100.0, 300.0):
    print(f" t {t:5.0f} h: {full_model(t, mesh, start)[end]:.3f}, "
          f"{truncated(t, kept)[end]:.3f}, {static(t, kept)[end]:.3f}, "
          f"{relaxed(t, kept)[end]:.3f}")
print("rms error at 10 h (MPa): truncated, static, residual state, bound")
reference = full_model(10.0, mesh, start)
for m in (1, 2, 4, 8):
    print(f" m {m}: {rms(reference-truncated(10.0, m)):.2e}, "
          f"{rms(reference-static(10.0, m)):.2e}, "
          f"{rms(reference-relaxed(10.0, m)):.2e}, "
          f"{np.exp(-lam[m+1]*10)*rms(residual(m)):.2e}")
print(f"time to watch level, full model: {time_full:.3f} h")
print(f" truncated {time_truncated:.3f}, static {time_static:.3f}, "
      f"residual state {time_relaxed:.3f} h")
print(f"ramp over {ramp_time:.0f} h: rms lag error {rms(ramp_error):.4f} MPa")
print(f"stress-dependent D: time to watch level {time_nonlinear:.2f} h")
print(f" D factor at steady peak {np.exp(exponent*terminal[end]):.3f}")
print(f"dielectric {dielectric_thickness*1e6:.1f} um, "
      f"{dielectric_conductivity:.1f} W/(m K)")
print(f" Joule heating, no spreading: {heating:.2f} K, D up {100*heating_effect:.1f} %")
print(f"vacancy energy {vacancy_energy:.1f} eV: storage ratio {vacancy_storage:.1e}")
print(f"end stress at 10 h, cell 1.0 and 0.5 um: {coarse_end:.3f}, {fine_end:.3f} MPa")
print(f"margin to nucleation in test: {nucleation_stress-terminal[end]:.1f} MPa")
print(f"use T: kinetics slower by {slowdown:.2e}")
print(f" expansion mismatch {expansion_mismatch:.1e} 1/K: "
      f"extra tension {extra_tension:.1f} MPa")
print(f" steady peak at use T, same wind: {terminal[end]+extra_tension:.1f} MPa")
print("no test failed")
```

Printed output:

```
T 573 K, use T 378 K, Ea 0.90 eV
D0 1.0e-08 m2/s, B 15 GPa, Omega 1.18e-29 m3
|Z| 1, resistivity 3.0e-08 ohm m, height 0.2 um
initial 100, nucleation 400, watch 200 MPa
branch a->J1: L 20 um, w 0.1 um, j 1.00 MA/cm2
branch b->J1: L 12 um, w 0.1 um, j 0.60 MA/cm2
branch J1->J2: L 30 um, w 0.2 um, j 0.80 MA/cm2
branch J2->c: L 24 um, w 0.1 um, j 1.20 MA/cm2
branch J2->d: L 16 um, w 0.1 um, j 0.40 MA/cm2
D 1.214e-16 m2/s, kappa 9.776 um2/h
wind gradient at 1 MA/cm2: 4.073 MPa/um
cell 1.0 um, nodes 103, kept decaying modes 2
steady stress (MPa): a -38.05, b 14.09, J1 43.42, J2 141.18, c 258.49, d 167.25
mode 1: k 0.04640 1/um, rate 0.02104 1/h, time 47.53 h
mode 2: k 0.07566 1/um, rate 0.05593 1/h, time 17.88 h
mode 3: k 0.09039 1/um, rate 0.07982 1/h, time 12.53 h
mode 4: k 0.11174 1/um, rate 0.12193 1/h, time 8.20 h
R at end c: 29.676 MPa, rms R 9.089 MPa
residual-state rate 0.2839 1/h
static correction surely helps after 8.68 h
stress at c (MPa): full, truncated, static, residual state
 t     0 h: 100.000, 100.000, 129.676, 100.000
 t     1 h: 117.134, 103.077, 132.753, 110.412
 t     3 h: 129.805, 108.978, 138.653, 125.991
 t    10 h: 154.517, 127.250, 156.926, 155.191
 t    30 h: 193.767, 164.355, 194.030, 194.025
 t   100 h: 244.170, 214.496, 244.171, 244.171
 t   300 h: 258.277, 228.602, 258.277, 258.277
rms error at 10 h (MPa): truncated, static, residual state, bound
 m 1: 7.50e+00, 3.77e+00, 3.03e+00, 5.86e+00
 m 2: 7.23e+00, 2.62e+00, 2.23e+00, 4.09e+00
 m 4: 6.44e+00, 6.60e-01, 5.72e-01, 7.80e-01
 m 8: 1.94e+00, 1.28e-04, 1.28e-04, 8.65e-04
time to watch level, full model: 34.526 h
 truncated 67.076, static 34.388, residual state 34.389 h
ramp over 200 h: rms lag error 0.3798 MPa
stress-dependent D: time to watch level 28.95 h
 D factor at steady peak 1.470
dielectric 0.5 um, 0.3 W/(m K)
 Joule heating, no spreading: 1.44 K, D up 4.6 %
vacancy energy 1.3 eV: storage ratio 1.2e-10
end stress at 10 h, cell 1.0 and 0.5 um: 154.517, 154.543 MPa
margin to nucleation in test: 141.5 MPa
use T: kinetics slower by 8.00e+03
 expansion mismatch 1.4e-05 1/K: extra tension 122.8 MPa
 steady peak at use T, same wind: 381.3 MPa
no test failed
```
